\section*{Nonnegative Tikhonov Inversion of Drain-Current Transients: L-Curve and Resolution}

\section{Definitions and conventions}

A filling pulse charges electron traps in a GaN high-electron-mobility transistor. The device is then held in its linear region while the traps empty and the drain current recovers. Let $t_i$, $i=1,\dots,N$, be sampling times with constant step $\Delta$ in $\ln t$. The model is
\begin{equation}
I(t)=I_\infty-\sum_j A_j e^{-t/\tau_j},\qquad A_j>0 .
\label{eq:model}
\end{equation}
It assumes independent first-order emission, no recapture, constant temperature and a current linear in trapped charge. The noise is white, with standard deviation $\sigma_I$ at each sample. Currents are per gate width, in mA/mm.

The time constant follows from detailed balance. A trap of occupation $f$ obeys $\dot f=\sigma v n(1-f)-ef$, with capture cross-section $\sigma$, mean thermal speed $v$, electron density $n$ and emission rate $e$. In equilibrium $\dot f=0$. For a nondegenerate band and degeneracy factor 1, $n=N_ce^{-(E_c-E_F)/kT}$ and $(1-f)/f=e^{(E_t-E_F)/kT}$. The Fermi level cancels, and with $E=E_c-E_t$
\begin{equation}
\frac1\tau=e=\sigma vN_c e^{-E/kT},\quad
v=\sqrt{\frac{8kT}{\pi m}},\quad
N_c=2\left(\frac{mkT}{2\pi\hbar^2}\right)^{3/2}.
\label{eq:tau}
\end{equation}
During recovery the capture term is dropped, so $f\propto e^{-t/\tau}$.

The unknown is represented on a grid $x_k=\ln\tau_k$ of step $h$. Cell $k$ has amplitude $a_k\ge0$, hence density $a_k/h$ per unit of $\ln\tau$. With $E_{ik}=e^{-t_i/\tau_k}$, we minimise $R+\mu S$, where $\mu>0$ and
\begin{equation}
R=\sum_i\Big(I_i-I_\infty+\sum_kE_{ik}a_k\Big)^2,\qquad
S=\sum_k\frac{a_k^2}{h}.
\label{eq:objective}
\end{equation}
$S$ approximates the integral of the squared density, so the meaning of $\mu$ does not change when the grid is refined. Both $R$ and $S$ have units (mA/mm)$^2$, and $\mu$ is dimensionless.

\section{The constrained minimum}

The final current is neither penalised nor constrained. Setting $\partial R/\partial I_\infty=0$ gives $I_\infty=\bar I+\sum_k\bar E_ka_k$, where bars denote means over samples. Substitution turns the bracket in \eqref{eq:objective} into $I_i-\bar I+\sum_k(E_{ik}-\bar E_k)a_k$. Define
\begin{equation}
y_i=\bar I-I_i,\quad M_{ik}=\sqrt h\,(E_{ik}-\bar E_k),\quad c_k=a_k/\sqrt h .
\end{equation}
The bracket is then $-(y-Mc)_i$, and the problem becomes
\begin{equation}
\min_{c\ge0}\;J(c)=|y-Mc|^2+\mu|c|^2 .
\label{eq:standard}
\end{equation}
The Hessian $2(M^TM+\mu\mathbb 1)$ is positive definite, so the minimiser exists and is unique.

Centring also shows what the window hides. If $\tau_k\ll t_1$, the column is nearly zero. If $\tau_k\gg t_N$, then $E_{ik}-\bar E_k\simeq-(t_i-\bar t)/\tau_k$, which is small. A slow trap of amplitude $A$ merges with a change of $I_\infty$ once $A\,[\sum_i(t_i-\bar t)^2]^{1/2}/\tau_k$ is well below $\sigma_I$. With the sampling and noise of the example below and $A=10$ mA/mm, this quantity is still about $2\sigma_I$ at $\tau_k=100\,t_N$.

Let $r=y-Mc$. Since $\nabla J=-2M^Tr+2\mu c$, a positive cell requires $\mu c_k=(M^Tr)_k$, and a cell at zero requires $(M^Tr)_k\le0$. Together,
\begin{equation}
c_k=\frac{\max\{0,(M^Tr)_k\}}{\mu}.
\label{eq:kkt}
\end{equation}

Write $H=M^TM+\mu\mathbb 1$, $b=M^Ty$ and $w=b-Hc=-\tfrac12\nabla J$. An active-set method starts from $c=0$ with an empty free set $F$:
\begin{enumerate}
\item Find the cell outside $F$ with the largest $w_j$. Stop if $w_j\le0$, in practice if it is below $10^{-8}\max|b|$. Otherwise add $j$ to $F$.
\item Solve $H_{FF}z_F=b_F$, with $z=0$ elsewhere.
\item If all $z_F>0$, set $c=z$ and return to 1. Otherwise move to $c+\theta(z-c)$ with $\theta=\min c_k/(c_k-z_k)$ over cells with $z_k\le0$, remove the cells that reached zero, and return to 2.
\end{enumerate}
When $j$ enters, $w$ vanishes on the other free cells. The objective falls from $c$ towards the minimiser $z$, so $w^T(z-c)=w_jz_j>0$ and $z_j>0$. The first step therefore has positive length and lowers $J$. Each accepted $c$ minimises $J$ on its free set, so no free set is accepted twice. There are finitely many, and in exact arithmetic the method ends. In floating point, an entering cell whose computed $z_j$ is not positive is set aside until another cell has been accepted.

\section{The L-curve and its corner}

Let $R_1,S_1$ and $R_2,S_2$ belong to the minimisers at $\mu_1<\mu_2$. Each minimiser is at least as good as the other in its own objective:
\begin{align}
R_1+\mu_1S_1&\le R_2+\mu_1S_2,\\
R_2+\mu_2S_2&\le R_1+\mu_2S_1 .
\end{align}
Rearranged, these read
\begin{equation}
\mu_1(S_1-S_2)\le R_2-R_1\le\mu_2(S_1-S_2).
\label{eq:chord}
\end{equation}
The outer terms give $(\mu_2-\mu_1)(S_1-S_2)\ge0$, so $S$ cannot rise with $\mu$, and then $R$ cannot fall. Where $S$ changes, division by $S_1-S_2$ and $\mu_2\to\mu_1$ give $dR/dS=-\mu$. No assumption about the free set was needed. The slope of the L-curve, $\ln S$ against $\ln R$, is therefore
\begin{equation}
\frac{d\ln S}{d\ln R}=\frac RS\frac{dS}{dR}=-\frac{R}{\mu S}.
\label{eq:slope}
\end{equation}

We define the corner as the point of slope $-1$, where $\mu=R/S$. It need not be the point of greatest curvature. Curvature also contains $dS/d\mu=-2c_F^TH_{FF}^{-1}c_F$, obtained by differentiating $H_{FF}c_F=b_F$, and this can jump when $F$ changes. The slope contains $R$ and $S$ alone, which are continuous.

With $p=d\ln R/d\ln\mu\ge0$, equation \eqref{eq:slope} gives
\begin{equation}
\frac{d\ln(RS)}{d\ln\mu}=p\left(1-\frac{R}{\mu S}\right).
\end{equation}
The product $RS$ thus has a local minimum where $R/(\mu S)$ falls through 1. For $\mu\to\infty$, \eqref{eq:kkt} gives $c\propto1/\mu$, so $S\propto1/\mu^2$ while $R\to|y|^2$. Then $R/(\mu S)$ grows again, and a later crossing is a maximum of $RS$. Beyond the last such crossing $R/S>\mu$, and repeatedly replacing $\mu$ by $R/S$ would increase it without limit. The search below therefore starts at small $\mu$, safely on the near side.

Iterate $\mu\leftarrow T(\mu)=R(\mu)/S(\mu)$. By \eqref{eq:chord}, $T$ is nondecreasing. If $\mu_0$ lies below the first fixed point $\mu_*$ and $T(\mu_0)>\mu_0$, then $\mu_0<T(\mu_0)\le T(\mu_*)=\mu_*$. Repetition gives an increasing bounded sequence. Its limit is a fixed point by continuity, hence $\mu_*$. At very low noise a start such as $10^{-5}$ can lie above $\mu_*$, with $T(\mu_0)<\mu_0$. The sequence then decreases, is bounded below by $T(0^+)>0$, and ends at the nearest fixed point below $\mu_0$. The logarithmic convergence rate is
\begin{equation}
\frac{d\ln T}{d\ln\mu}=p\left(1+\frac{R}{\mu S}\right)=2p
\quad\text{at the corner}.
\end{equation}
It is below 1 if $\mu/T$ crosses 1 upwards with nonzero slope.

\section{Resolution}

In logarithmic time, $u=\ln t$, the kernel is $K(u-x)$ with $K(s)=\exp(-e^s)$. On a long axis a wave $c_k=e^{i\omega x_k}$, $\omega\ne0$, is an approximate eigenvector of $M^TM$. Replacing the sum over cells by an integral,
\begin{equation}
\sum_kK(u-x_k)e^{i\omega x_k}\simeq\frac{e^{i\omega u}}h
\int_{-\infty}^{\infty}K(s)e^{-i\omega s}ds
=\frac{e^{i\omega u}}h\Gamma(-i\omega).
\end{equation}
The last step uses $z=e^s$ and a convergence factor $e^{\epsilon s}$, $\epsilon\to0^+$, because $K\to1$ as $s\to-\infty$. Applying the transposed kernel gives a factor $\Gamma(i\omega)/\Delta$ from the sum over samples, and the two factors $\sqrt h$ cancel $1/h$. The eigenvalue is $\Lambda=|\Gamma(i\omega)|^2/\Delta$. The reflection formula gives $\Gamma(i\omega)\Gamma(1-i\omega)=\pi/(i\sinh\pi\omega)$, and $\Gamma(1-i\omega)=-i\omega\Gamma(-i\omega)$, so
\begin{equation}
\Lambda(\omega)=\frac{\pi}{\Delta\,\omega\sinh\pi\omega}.
\label{eq:lambda}
\end{equation}

Without the sign constraint, Tikhonov inversion multiplies each wave by $\Lambda/(\Lambda+\mu)$. This is one half at $\omega_c$, where $\Lambda(\omega_c)=\mu$. For $\pi\omega_c\gg1$,
\begin{equation}
\pi\omega_c+\ln\omega_c\simeq\ln\frac{2\pi}{\Delta\mu}.
\label{eq:log}
\end{equation}
Resolution improves only logarithmically as $\mu$ falls. Near $\omega_c$ the exponential dominates $\Lambda$, and the filter is approximately $1/(1+e^{\pi(\omega-\omega_c)})$. This holds for $\omega>0$, and the filter is even in $\omega$. Call it $g(\omega)$. The image of a sharp line is its inverse Fourier transform, and integration by parts gives
\begin{equation}
B(x)=\frac1\pi\int_0^\infty g\cos\omega x\,d\omega=\frac1{\pi x}\int_0^\infty(-g')\sin\omega x\,d\omega .
\end{equation}
Here $-g'=\pi/[4\cosh^2(\pi(\omega-\omega_c)/2)]$ is an even peak about $\omega_c$, so the lower limit may be moved to $-\infty$. With $\int_{-\infty}^{\infty}e^{ixs}\,\pi/[4\cosh^2(\pi s/2)]\,ds=x/\sinh x$ this becomes
\begin{equation}
B(x)\simeq\frac{\sin\omega_cx}{\pi\sinh x}.
\end{equation}
Its first zero, $\pi/\omega_c$, sets a resolution scale in $\ln\tau$, or a ratio $e^{\pi/\omega_c}$ of time constants. It is not a threshold. For two equal lines at this separation, the midpoint value is $2/[\pi\sinh(\pi/2\omega_c)]$ and the value at each line is $\omega_c/\pi$. At $\omega_c=2.41$ these are 0.91 and 0.77 (0.925 and 0.77 with the exact filter $\Lambda/(\Lambda+\mu)$), so the linear image has no valley. With the exact filter, a valley at 80\,\% of the maxima first appears at a ratio of time constants of 6.05 for $\omega_c=2.41$ and 3.10 for $\omega_c=3.99$. The constraint $c\ge0$ makes the method nonlinear, and its threshold must be found by trial.

The corner rule has a further limit. Suppose $n$ times as many samples are taken with the same noise per sample, and the noise hardly affects $c$. Then $M^TM$, $M^Ty$ and $R$ all grow by about $n$, so $\mu=R/S$ does too. Since $\Lambda$ also grows by $n$, $\omega_c$ stays put. To this order the rule turns denser sampling into smaller scatter, not finer resolution.

\section{A two-trap example}

Take $E=0.50$ and $0.57$ eV, $\sigma=10^{-15}$ cm$^2$, $m=0.2m_e$ and $T=300$ K. Equation \eqref{eq:tau} gives $\tau=4.65$ and $69.7$ ms. Their ratio is $\exp(0.07/0.02585)=15.0$. The amplitudes are 8 and 12 mA/mm, $I_\infty=250$ mA/mm and $\sigma_I=0.1$ mA/mm. There are 141 samples from 10 $\mu$s to 100 s and 85 grid cells over the same range. The true time constants happen to lie close to grid points, 0.1 and 2.3\,\% above them; the resolution trial below therefore shifts its lines at random within a cell.

\begin{center}
\begin{tabular}{cccc}
$\mu$ & $R$ & $S$ & $R/(\mu S)$\\
$10^{-4}$ & 1.229 & 394.9 & 31.1\\
$10^{-3}$ & 1.288 & 251.4 & 5.13\\
$10^{-2}$ & 1.636 & 157.0 & 1.04\\
$10^{-1}$ & 3.784 & 93.4 & 0.405\\
$1$ & 10.74 & 72.0 & 0.149\\
$10$ & 98.18 & 51.8 & 0.189
\end{tabular}
\end{center}

Between the second and third rows, $(1.636-1.288)/(251.4-157.0)=3.7\times10^{-3}$, which lies between the two values of $\mu$ as \eqref{eq:chord} requires. From $10^{-5}$ the iteration climbs to $\mu=1.088\times10^{-2}$, where $R/S=1.672/153.6$. A direct scan centred on this value, in steps of 7\,\%, has its smallest $RS$ at the central point, which confirms the minimum to within about one step. At this $\mu$, a separate nonnegative least-squares solution with $I_\infty$ kept as an unknown agrees in $c$ and $I_\infty$ to better than 0.003 mA/mm.

The rms residual is 0.109 mA/mm, against 0.095 mA/mm for the noise actually drawn. The corner thus oversmooths here: $R$ would equal the drawn noise power, $141\times0.0949^2=1.27$, for $\mu$ between $10^{-4}$ and $10^{-3}$.

A maximum is counted as a line if it exceeds 20\,\% of the highest and is separated from its neighbour by a valley below 80\,\% of the smaller maximum. Its amplitude is summed over the cells descending from the maximum, and $\ln\tau$ is their weighted mean. The inversion gives 4.51 ms with 7.73 mA/mm, and 67.2 ms with 12.32 mA/mm. Halving the grid step moves $\mu$ to $1.096\times10^{-2}$ and each $\tau$ by about 0.1\,\%.

Over 24 noise draws the results are:
\begin{center}
\begin{tabular}{ccc}
 & $\tau$ (ms) & amplitude (mA/mm)\\
line 1 & $4.58\pm0.09$ & $7.80\pm0.08$\\
line 2 & $67.1\pm0.9$ & $12.24\pm0.09$
\end{tabular}
\end{center}
The $\pm$ values are standard deviations of single draws. Relative to the true values, the mean time constants are low by 1.5 and 3.8\,\%, and the amplitudes are off by $-2.5$ and $+2.0$\,\%. For line 2 the bias in $\tau$ exceeds the scatter of a single draw. Averaging the results of repeated inversions reduces the scatter but not the bias. The amplitude sum is nearly preserved; a transfer from line 1 to line 2 would explain the signs, but this is a conjecture.

The recovered rms widths in $\ln\tau$ are 0.36 and 0.38, although the true lines are sharp. Multiplied by $kT$, they would mimic energy spreads of 9 to 10 meV. Without the sign constraint, at the same $\mu$, the solution has a negative lobe of 23\,\% of its peak.

\section{Measured resolution}

Equation \eqref{eq:lambda} was tested with Gaussian wave packets of width 16 in $\ln\tau$ on a much longer axis. At $\omega=1,2,3$ the matrix quotient exceeds the formula by 1.8, 1.3 and 1.2\,\%. A packet averages the convex $\Lambda$ over a frequency variance of $1/512$. With $\Lambda\propto e^{-\pi\omega}/\omega$ the expected excess is $[(\pi+1/\omega)^2+1/\omega^2]/1024$, which gives the same three figures.

For the resolution trial, two lines of 10 mA/mm were placed about a fixed geometric mean, shifted at random within one cell. The window and grid were held fixed. Each entry is the share of 16 noise draws in which exactly two lines were counted.

\begin{center}
\begin{tabular}{ccc}
$\tau$ ratio & $\sigma_I=0.1$ & $\sigma_I=0.01$ mA/mm\\
1, 2 & 0\,\% & 0\,\%\\
3, 4, 5 & 0\,\% & 100\,\%\\
6 & 94\,\% & 100\,\%\\
8, 12 & 100\,\% & 100\,\%
\end{tabular}
\end{center}

Ratio 1 is a control: no single line was split. At the higher noise the median $\mu$ is $1.16\times10^{-2}$, so $\omega_c=2.41$ and $e^{\pi/\omega_c}=3.7$. At the lower noise they are $4.98\times10^{-5}$, $3.99$ and $2.2$. The transition lies between ratios 5 and 6 in the first case and between 2 and 3 in the second. In units of $\pi/\omega_c$ these brackets are 1.24 to 1.38 and 0.88 to 1.39. The scale is right, but the coarse list of ratios does not establish a common factor. A tenfold noise reduction roughly halves the resolvable ratio. These figures hold for equal amplitudes and this counting rule.

\section{From time constant to trap}

The trap energies and cross-section are chosen for illustration. The electron mass and the permittivity used below are rough values for GaN. The current at a drain voltage of 0.5 V corresponds to 2 $\Omega$\,mm, a plausible on-resistance. The noise is 0.04\,\% of the current. The model also takes emission to be independent of field, which need not hold. For a trap that is charged when empty, the barrier potential $-q/(4\pi\varepsilon r)-Fr$ is highest at $r=\sqrt{q/(4\pi\varepsilon F)}$, so along the field the barrier falls by $\sqrt{qF/(\pi\varepsilon)}$ in eV. At $F=0.05$ MV/cm and relative permittivity 8.9 this is 57 meV, and a one-dimensional estimate shortens $\tau$ by a factor of 9. In three dimensions the barrier falls less in oblique directions. With $F\cos\theta$ in place of $F$ in the forward hemisphere and no lowering in the other, the rate averaged over directions rises by a factor of only 2.9. These figures use the static permittivity. If the high-frequency value, about 5.35, applies to the escaping electron, the lowering is 73 meV and the two factors become 17 and 4.5. The inversion error in the single example, expressed as $kT\,\delta\ln\tau$, is below 1 meV. For such a trap at this assumed field, the field matters far more than the inversion. The local field must be known before this is applied to a device: the average lateral field from 0.5 V across 5 $\mu$m is only 0.001 MV/cm, and the lowering along it is 8 meV, whereas the vertical field in an AlGaN barrier is of order 1 MV/cm. At that field the same formulas, with permittivity 8.9, give 254 meV and a direction-averaged factor of about 1700.

Self-heating enters twice. With a rough thermal resistance of 10 K\,mm/W, the rise is $10\times0.5\times0.25=1.25$ K. By \eqref{eq:tau} this shortens the two time constants by 8.5 and 9.5\,\%. With mobility taken as $T^{-2}$, the current also drops by 2.1 mA/mm, about twenty times the noise. If the filling pulse leaves the device cold, any part of this drop inside the time window is a decay towards a lower current, hence a negative amplitude that the constraint cannot represent. With a thermal time constant of 0.1 ms, such a term merges the two lines of the example into one counted line at 59 ms. It must be subtracted or reduced by a lower drain voltage. If instead the filling pulse dissipates more power than the measurement, the device cools and the current rises. The thermal term then has a positive amplitude and mimics a trap: a term of the same size and time constant appears as a spurious line at 0.08 ms with 2.06 mA/mm. A lower measurement voltage does not remove it.

Finally, trapped charge may act as a series resistance, $I=I_\infty/(1+s)$, with $s=\sum_jA_je^{-t/\tau_j}/I_\infty$. Expansion gives $I_\infty(1-s+s^2-\dots)$. The term $s^2$ contains exponentials with time constants $\tau_j/2$ and $\tau_1\tau_2/(\tau_1+\tau_2)$, again with the forbidden sign. The largest departure from \eqref{eq:model} is 1.5 mA/mm. Inverting this current with the same noise gives 4.55 ms with 6.71 mA/mm, and 68.4 ms with 11.86 mA/mm. Compared with the linear case, the time constants move by less than 2\,\%, but the first amplitude falls by 13\,\%. If this resistance model holds, $1/I=(1+s)/I_\infty$ is a constant plus a sum of exponentials with positive amplitudes, and inverting it removes this model error. With the same noise added to $I$, inverting $-I_\infty^2/I$ gives 4.49 ms with 7.68 mA/mm, and 66.8 ms with 12.36 mA/mm, close to the linear case.

\section*{Computed values}
\begin{verbatim}
Trap energies: 0.50, 0.57 eV; cross-section 1e-15 cm2; T = 300 K
True time constants: 4.647, 69.687 ms; ratio 15.00
True amplitudes: 8.0, 12.0 mA/mm; I_inf 250.0 mA/mm; noise 0.10 mA/mm
Samples: 141 from 10 us to 100 s; step in ln t 0.1151
Tau grid: 85 cells; step in ln tau 0.1919
L-curve: mu 1e-04; R 1.2290 (mA/mm)^2; S 394.88 (mA/mm)^2; R/(mu S) 31.123
L-curve: mu 1e-03; R 1.2881 (mA/mm)^2; S 251.36 (mA/mm)^2; R/(mu S) 5.125
L-curve: mu 1e-02; R 1.6364 (mA/mm)^2; S 156.99 (mA/mm)^2; R/(mu S) 1.042
L-curve: mu 1e-01; R 3.7842 (mA/mm)^2; S 93.36 (mA/mm)^2; R/(mu S) 0.405
L-curve: mu 1e+00; R 10.7448 (mA/mm)^2; S 71.99 (mA/mm)^2; R/(mu S) 0.149
L-curve: mu 1e+01; R 98.1844 (mA/mm)^2; S 51.84 (mA/mm)^2; R/(mu S) 0.189
Corner iterates of mu: 1.000e-05, 1.533e-03, 5.587e-03, 8.443e-03, 9.653e-03, 1.024e-02, 1.055e-02, 1.072e-02, 1.080e-02, 1.085e-02, 1.087e-02, 1.088e-02
Corner: mu 1.088e-02; R 1.6722, S 153.55 (mA/mm)^2
Brute-scan minimum of R*S at mu 1.088e-02
Rms residual 0.1089 mA/mm; rms of drawn noise 0.0949 mA/mm
Recovered line: tau 4.508 ms; amplitude 7.726 mA/mm; rms width in ln tau 0.358
Recovered line: tau 67.191 ms; amplitude 12.318 mA/mm; rms width in ln tau 0.379
Recovered I_inf: 250.026 mA/mm
Energy error from tau alone: -0.79, -0.94 meV
Unconstrained solution, deepest negative lobe: -22.9 % of its peak
Half the tau step: mu 1.096e-02; tau 4.503, 67.139 ms
24 draws, line 1: tau 4.576 +- 0.089 ms; amplitude 7.800 +- 0.082 mA/mm
24 draws, line 2: tau 67.067 +- 0.876 ms; amplitude 12.241 +- 0.087 mA/mm
Kernel eigenvalue at w = 1: matrix 2.4056e+00, formula 2.3628e+00
Kernel eigenvalue at w = 2: matrix 5.1635e-02, formula 5.0958e-02
Kernel eigenvalue at w = 3: matrix 1.4856e-03, formula 1.4681e-03
Resolution test: two lines of 10 mA/mm, 16 draws per entry
Tau ratio  1: resolved 0 % at 0.1 mA/mm, 0 % at 0.01 mA/mm noise
Tau ratio  2: resolved 0 % at 0.1 mA/mm, 0 % at 0.01 mA/mm noise
Tau ratio  3: resolved 0 % at 0.1 mA/mm, 100 % at 0.01 mA/mm noise
Tau ratio  4: resolved 0 % at 0.1 mA/mm, 100 % at 0.01 mA/mm noise
Tau ratio  5: resolved 0 % at 0.1 mA/mm, 100 % at 0.01 mA/mm noise
Tau ratio  6: resolved 94 % at 0.1 mA/mm, 100 % at 0.01 mA/mm noise
Tau ratio  8: resolved 100 % at 0.1 mA/mm, 100 % at 0.01 mA/mm noise
Tau ratio 12: resolved 100 % at 0.1 mA/mm, 100 % at 0.01 mA/mm noise
Noise 0.1 mA/mm: median mu 1.16e-02; w_c 2.413; exp(pi/w_c) 3.68; first ratio resolved 6; ln ratio/(pi/w_c) 1.38
Noise 0.01 mA/mm: median mu 4.98e-05; w_c 3.987; exp(pi/w_c) 2.20; first ratio resolved 3; ln ratio/(pi/w_c) 1.39
Series-resistance nonlinearity: largest current change 1.479 mA/mm
  inverted lines: 4.546 ms, 6.705 mA/mm; 68.439 ms, 11.860 mA/mm
Self-heating inputs: V_DS 0.5 V; R_th 10 K mm/W; mobility ~ T^-2
Self-heating: 1.25 K; tau change -8.5, -9.5 %; current drift 2.07 mA/mm
Poole-Frenkel at 0.05 MV/cm: lowering 56.9 meV; tau shorter by a factor 9.03
\end{verbatim}
